# Carrier density of implanted silicon from its infrared reflectance minimum: a program that tests the result

```python
"""Result under test: for a lossless Drude electron gas in silicon the normal-
incidence reflectance minimum lies where the permittivity equals one, so that
    N = (eps_b - 1) * eps0 * m * (2 pi c / lam)^2 / e^2,
N: electron density, eps_b: background permittivity, m: effective mass,
lam: vacuum wavelength of the minimum, e: elementary charge.
For eps_b = 11.7, m = 0.26 electron masses, lam = 5 um: N is about 1.2e20 cm^-3.
Time convention exp(-i omega t). Wavelengths and depths are in um, densities in
m^-3 inside the program and in cm^-3 in the printout.
The program also sizes damping, band shape and finite layer depth."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

EPS_B = 11.7
MASS_RATIO = 0.26
MASS = MASS_RATIO * sc.m_e
LAM_MIN = 5.0


def omega_of(lam):
    return 2 * np.pi * sc.c / (lam * 1e-6)


def density_from_minimum(lam):
    return (EPS_B - 1) * sc.epsilon_0 * MASS * omega_of(lam)**2 / sc.e**2


def permittivity(lam, density, rate=0.0):
    w = omega_of(lam)
    wp2 = density * sc.e**2 / (sc.epsilon_0 * MASS)
    return EPS_B - wp2 / (w**2 + 1j * w * rate)


def bulk_reflectance(lam, density, rate=0.0):
    n = np.sqrt(permittivity(lam, density, rate))
    return abs((1 - n) / (1 + n))**2


def bulk_minimum(density, rate, low=2.5, high=8.0):
    found = minimize_scalar(lambda x: bulk_reflectance(x, density, rate),
                            bounds=(low, high), method="bounded",
                            options={"xatol": 1e-8})
    return found.x, found.fun


def stack_reflectance(lam, densities, slice_um, rate):
    """Slices listed from the surface down, on undoped silicon."""
    k0 = 2 * np.pi / lam
    n_below = np.sqrt(EPS_B + 0j)
    r = 0.0
    for density in densities[::-1]:
        n = np.sqrt(permittivity(lam, density, rate))
        r_face = (n - n_below) / (n + n_below)
        r = (r_face + r) / (1 + r_face * r) * np.exp(2j * k0 * n * slice_um)
        n_below = n
    r_face = (1 - n_below) / (1 + n_below)
    return abs((r_face + r) / (1 + r_face * r))**2


def wave_equation_reflectance(lam, density_at, depth, rate):
    """Integrate E'' = -k0^2 eps(z) E from the substrate up to the surface."""
    k0 = 2 * np.pi / lam

    def slope(z, y):
        return [y[1], -k0**2 * permittivity(lam, density_at(z), rate) * y[0]]
    start = np.array([1.0, 1j * k0 * np.sqrt(EPS_B)], dtype=complex)
    y = solve_ivp(slope, (depth, 0), start, method="DOP853",
                  rtol=1e-9, atol=1e-9).y[:, -1]
    down = y[1] / (1j * k0)
    return abs((y[0] - down) / (y[0] + down))**2


def permittivity_from_motion(lam, density, rate):
    """Electron starts at rest in a cosine field; Fourier amplitude at the end."""
    w = omega_of(lam)
    period = 2 * np.pi / w
    field = 1e5
    times = (39 + np.arange(400) / 400) * period

    def slope(t, y):
        return [y[1], -sc.e * field * np.cos(w * t) / MASS - rate * y[1]]
    x = solve_ivp(slope, (0, 40 * period), [0, 0], method="DOP853",
                  t_eval=times, rtol=1e-10, atol=[1e-22, 1e-8]).y[0]
    amplitude = 2 * np.mean(x * np.exp(1j * w * times))
    return EPS_B - density * sc.e * amplitude / (sc.epsilon_0 * field)


# Main result, and its test by a numerical search for the minimum
N0 = density_from_minimum(LAM_MIN)
N0_CM = N0 * 1e-6
lam_found, r_found = bulk_minimum(N0, 0.0, 3.0, 5.15)
assert abs(lam_found - LAM_MIN) < 1e-4 and r_found < 1e-8
assert abs(N0_CM / 1.2e20 - 1) < 0.05
w_min = omega_of(LAM_MIN)
w_p = np.sqrt(N0 * sc.e**2 / (sc.epsilon_0 * MASS))
edge = brentq(lambda x: permittivity(x, N0).real, 4.0, 8.0)
assert abs(edge / LAM_MIN - np.sqrt(EPS_B / (EPS_B - 1))) < 1e-8
assert abs(bulk_reflectance(edge * 1.05, N0) - 1) < 1e-10

print(f"background permittivity: {EPS_B}; mass: {MASS_RATIO} m_e")
print(f"wavelength of minimum: {LAM_MIN:.2f} um")
print(f"angular frequency at minimum: {w_min:.4e} rad/s")
print(f"photon energy at minimum: {sc.hbar * w_min / sc.e:.4f} eV")
print(f"plasma frequency without background: {w_p:.4e} rad/s")
print(f"lossless electron density: {N0_CM:.4e} cm^-3 = {N0:.4e} m^-3")
print(f"minimum found by search: {lam_found:.5f} um")
print(f"plasma edge (permittivity zero): {edge:.3f} um")
wrong = N0_CM * EPS_B / (EPS_B - 1)
print(f"density if minimum is mistaken for edge: {wrong:.3e} cm^-3")
for lam in (4.9, 5.1):
    print(f"density for minimum at {lam} um: "
          f"{density_from_minimum(lam) * 1e-6:.3e} cm^-3")

# Conductivity mass from six ellipsoidal valleys
M_LONG, M_TRANS = 0.916, 0.19
inverse = np.zeros((3, 3))
for axis in range(3):
    masses = np.full(3, M_TRANS)
    masses[axis] = M_LONG
    inverse += 2 * np.diag(1 / masses) / 6
assert np.allclose(inverse, inverse[0, 0] * np.eye(3))
m_cond = 1 / inverse[0, 0]
assert abs(m_cond - MASS_RATIO) < 0.005
print(f"valley masses (rough): {M_LONG} and {M_TRANS} m_e")
print(f"conductivity mass from six valleys: {m_cond:.4f} m_e")

# Damping: rough mobilities of heavily doped n-type silicon
lossy = {}
for mobility in (150, 90, 60):
    tau = mobility * 1e-4 * MASS / sc.e
    lam_l, r_l = bulk_minimum(N0, 1 / tau)
    n_l = brentq(lambda s: bulk_minimum(s * N0, 1 / tau)[0] - LAM_MIN,
                 0.5, 1.5) * N0
    lossy[mobility] = (tau, lam_l, r_l, n_l)
    print(f"mobility {mobility} cm2/Vs: tau {tau * 1e15:.2f} fs, "
          f"omega*tau {w_min * tau:.2f}")
    print(f"  lossless density gives minimum at {lam_l:.3f} um, R {r_l:.4f}")
    print(f"  density for minimum at 5 um: {n_l * 1e-6:.3e} cm^-3")
assert LAM_MIN > lossy[150][1] > lossy[90][1] > lossy[60][1]
assert lossy[60][3] < lossy[90][3] < lossy[150][3] < N0
RATE = 1 / lossy[90][0]
for rate in (0.0, RATE):
    direct = permittivity_from_motion(LAM_MIN, N0, rate)
    assert abs(direct - permittivity(LAM_MIN, N0, rate)) < 1e-4

# Degenerate, nonparabolic band at 300 K: E(1 + alpha E) = (hbar k)^2 / 2m
ALPHA = 0.5
KT = sc.k * 300 / sc.e
m_dos = (M_LONG * M_TRANS**2)**(1 / 3) * sc.m_e
energy = np.linspace(0, 1.5, 20001)


def band_averages(mu):
    """Electron density and mean ratio of band-edge mass to optical mass."""
    weight = (energy * (1 + ALPHA * energy))**1.5
    weight = weight / (4 * KT * np.cosh((energy - mu) / (2 * KT))**2)
    total = trapezoid(weight, energy)
    light = trapezoid(weight / (1 + 2 * ALPHA * energy), energy)
    scale = 6 * (2 * m_dos * sc.e)**1.5 / (3 * np.pi**2 * sc.hbar**3)
    return scale * total, light / total


def density_with_band(parabolic_density):
    """Density with the same optical strength as the parabolic one."""
    mu = brentq(lambda x: np.prod(band_averages(x)) / parabolic_density - 1,
                -0.2, 0.5)
    return mu, *band_averages(mu)


mu_b, n_band, ratio_b = density_with_band(N0)
q = np.linspace(1e-4, 1.4, 28001)
band = (np.sqrt(1 + 4 * ALPHA * q**2) - 1) / (2 * ALPHA)
first = np.gradient(band, q, edge_order=2)
second = np.gradient(first, q, edge_order=2)
filled = q**2 * expit((mu_b - band) / KT)
ratio_direct = (trapezoid(filled * (second + 2 * first / q) / 6, q)
                / trapezoid(filled, q))
assert abs(ratio_direct - ratio_b) < 1e-3
assert n_band > N0
print(f"nonparabolicity (rough): {ALPHA} 1/eV; temperature 300 K")
print(f"Fermi level above band edge: {mu_b:.4f} eV = {mu_b / KT:.2f} kT")
print(f"optical mass at this filling: {MASS_RATIO / ratio_b:.4f} m_e")
print(f"lossless density with band correction: {n_band * 1e-6:.3e} cm^-3")
n_both = density_with_band(lossy[90][3])[1]
print(f"density with damping (90 cm2/Vs) and band: {n_both * 1e-6:.3e} cm^-3")

# Finite depth: doped layer on endlessly deep undoped silicon, so no light returns
# from a back face; mobility 90 cm2/Vs at every density. Where interference gives
# several minima, the deepest is taken.
k_ext = np.sqrt(permittivity(LAM_MIN, N0, RATE)).imag
print(f"intensity penetration depth at 5 um: "
      f"{LAM_MIN / (4 * np.pi * k_ext):.3f} um")
grid = np.linspace(2, 20, 3601)


def layer_minimum(densities, slice_um):
    values = stack_reflectance(grid, densities, slice_um, RATE)
    place = int(np.argmin(values))
    assert 0 < place < len(grid) - 1
    return grid[place], values[place]


thick = wave_equation_reflectance(LAM_MIN, lambda z: N0, 20.0, RATE)
assert abs(thick - bulk_reflectance(LAM_MIN, N0, RATE)) < 1e-5
assert abs(layer_minimum(np.array([N0]), 20.0)[0] - lossy[90][1]) < 0.02
print("layers with the lossless density at the surface, 90 cm2/Vs:")
for depth in (0.3, 0.5, 1.0, 2.0):
    lam_d, r_d = layer_minimum(np.array([N0]), depth)
    print(f"box {depth} um, {N0_CM * depth * 1e-4:.2e} cm^-2: min {lam_d:.2f} um,"
          f" R {r_d:.3f}, reads {density_from_minimum(lam_d) * 1e-6:.2e} cm^-3")

LENGTH = 1.0
SLICES = 90
step = 3 * LENGTH / SLICES
centres = (np.arange(SLICES) + 0.5) * step
profile = N0 * np.exp(-(centres / LENGTH)**2)
by_wave = wave_equation_reflectance(
    LAM_MIN, lambda z: N0 * np.exp(-(z / LENGTH)**2), 3 * LENGTH, RATE)
by_slices = stack_reflectance(LAM_MIN, profile, step, RATE)
assert abs(by_wave - by_slices) < 2e-3
lam_g, r_g = layer_minimum(profile, step)
dose = np.sum(profile) * step * 1e-6 * 1e-4
print(f"half-Gaussian exp(-(z/L)^2), L {LENGTH} um, {dose:.2e} cm^-2:")
print(f"  min {lam_g:.2f} um, R {r_g:.3f}, "
      f"reads {density_from_minimum(lam_g) * 1e-6:.2e} cm^-3")
print("tests ok")
```

Running it gives:

```
background permittivity: 11.7; mass: 0.26 m_e
wavelength of minimum: 5.00 um
angular frequency at minimum: 3.7673e+14 rad/s
photon energy at minimum: 0.2480 eV
plasma frequency without background: 1.2323e+15 rad/s
lossless electron density: 1.2406e+20 cm^-3 = 1.2406e+26 m^-3
minimum found by search: 5.00000 um
plasma edge (permittivity zero): 5.228 um
density if minimum is mistaken for edge: 1.357e+20 cm^-3
density for minimum at 4.9 um: 1.292e+20 cm^-3
density for minimum at 5.1 um: 1.192e+20 cm^-3
valley masses (rough): 0.916 and 0.19 m_e
conductivity mass from six valleys: 0.2582 m_e
mobility 150 cm2/Vs: tau 22.17 fs, omega*tau 8.35
  lossless density gives minimum at 4.885 um, R 0.0547
  density for minimum at 5 um: 1.182e+20 cm^-3
mobility 90 cm2/Vs: tau 13.30 fs, omega*tau 5.01
  lossless density gives minimum at 4.778 um, R 0.0959
  density for minimum at 5 um: 1.126e+20 cm^-3
mobility 60 cm2/Vs: tau 8.87 fs, omega*tau 3.34
  lossless density gives minimum at 4.644 um, R 0.1352
  density for minimum at 5 um: 1.055e+20 cm^-3
nonparabolicity (rough): 0.5 1/eV; temperature 300 K
Fermi level above band edge: 0.0797 eV = 3.08 kT
optical mass at this filling: 0.2895 m_e
lossless density with band correction: 1.381e+20 cm^-3
density with damping (90 cm2/Vs) and band: 1.249e+20 cm^-3
intensity penetration depth at 5 um: 0.541 um
layers with the lossless density at the surface, 90 cm2/Vs:
box 0.3 um, 3.72e+15 cm^-2: min 3.50 um, R 0.132, reads 2.53e+20 cm^-3
box 0.5 um, 6.20e+15 cm^-2: min 4.15 um, R 0.060, reads 1.80e+20 cm^-3
box 1.0 um, 1.24e+16 cm^-2: min 4.78 um, R 0.051, reads 1.36e+20 cm^-3
box 2.0 um, 2.48e+16 cm^-2: min 4.57 um, R 0.088, reads 1.49e+20 cm^-3
half-Gaussian exp(-(z/L)^2), L 1.0 um, 1.10e+16 cm^-2:
  min 4.54 um, R 0.118, reads 1.50e+20 cm^-3
tests ok
```
